# X2− amplitude of tetragonal hafnia: cell convention and harmonic motion about a fixed mean shift: a numerical check

```python
"""
Result under test: the X2- amplitude of tetragonal HfO2 is
    Q = delta * sqrt(N_O),
delta = shift of each oxygen from its cubic fluorite site (angstrom),
N_O   = number of oxygens in the cell over which squares are summed.
Hence Q differs between the twelve-atom and six-atom cells of one crystal.
Positions are integers in units of a/4 (a = cubic edge), origin on Hf.
The mode is found from symmetry alone, then the structure is projected on it.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

delta = 0.29                       # oxygen shift, angstrom
CELL12 = np.diag([4, 4, 4])
CELL6 = np.array([[2, 2, 0], [2, -2, 0], [0, 0, 4]])
CELL3 = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
FCC = [np.array(t) for t in ((0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0))]


def key(point, cell):
    """Label of a point modulo the lattice translations of the cell."""
    frac = np.round(np.asarray(point) @ np.linalg.inv(cell), 6) % 1
    return tuple(np.round(frac, 5))


def build(cell):
    """Distinct atoms of fluorite in the cell: sites, lookup, oxygen mask."""
    sites, lookup = [], {}
    for p in product(range(4), repeat=3):
        oxygen = all(c % 2 == 1 for c in p)
        hafnium = all(c % 2 == 0 for c in p) and sum(p) % 4 == 0
        if (oxygen or hafnium) and key(p, cell) not in lookup:
            lookup[key(p, cell)] = len(sites)
            sites.append(p)
    sites = np.array(sites)
    return sites, lookup, sites[:, 0] % 2 == 1


def column_sign(p):
    """Checkerboard of oxygen columns: +1 up, -1 down."""
    return 1 if (p[0] - p[1]) % 4 == 0 else -1


def displaced(cell, shift):
    """Displacements of the tetragonal structure from cubic fluorite."""
    sites, _, oxygen = build(cell)
    u = np.zeros((len(sites), 3))
    for n, p in enumerate(sites):
        if oxygen[n]:
            u[n, 2] = shift * column_sign(p)
    return u


def point_group():
    """The 16 operations of D4h with the fourfold axis along z."""
    for perm in permutations((0, 1)):
        for signs in product((1, -1), repeat=3):
            R = np.zeros((3, 3), dtype=int)
            R[0, perm[0]], R[1, perm[1]], R[2, 2] = signs
            yield R, signs[0] * signs[1] * signs[2]   # character of xyz


def projector(cell):
    """Projector on wavevector X along z and representation B1u."""
    sites, lookup, _ = build(cell)
    P = np.zeros((3 * len(sites), 3 * len(sites)))
    count = 0
    for R, character in point_group():
        for t in FCC:
            phase = -1 if t[2] == 2 else 1
            count += 1
            for n, p in enumerate(sites):
                m = lookup[key(R @ p + t, cell)]
                P[3*m:3*m+3, 3*n:3*n+3] += character * phase * R
    return P / count


# The pattern repeats in the six-atom cell but not in the three-atom cell.
oxygens12 = [p for p in build(CELL12)[0] if p[0] % 2 == 1]
keeps6 = all(column_sign(p + v) == column_sign(p)
             for p in oxygens12 for v in CELL6)
keeps3 = all(column_sign(p + v) == column_sign(p)
             for p in oxygens12 for v in CELL3)
assert keeps6 and not keeps3

amplitude, n_oxygen, n_atoms, n_modes = {}, {}, {}, {}
for name, cell in (("12", CELL12), ("6", CELL6)):
    sites, _, oxygen = build(cell)
    n_atoms[name], n_oxygen[name] = len(sites), int(oxygen.sum())
    P = projector(cell)
    assert np.allclose(P @ P, P) and np.allclose(P, P.T)
    n_modes[name] = int(round(np.trace(P)))
    assert n_modes[name] == 1
    mode = np.linalg.eigh(P)[1][:, -1].reshape(-1, 3)
    first = np.where(oxygen)[0][0]
    mode = mode * np.sign(mode[first, 2]) * column_sign(sites[first])
    assert np.allclose(mode[~oxygen], 0) and np.allclose(mode[:, :2], 0)
    u = displaced(cell, delta)
    amplitude[name] = float(np.sum(mode * u))
    assert abs(amplitude[name] - delta * np.sqrt(n_oxygen[name])) < 1e-10
    assert abs(np.linalg.norm(u) - amplitude[name]) < 1e-10
    assert abs(u[:, 2].sum()) < 1e-12          # no uniform oxygen shift
    if name == "12":
        mode12, oxygen12, u12 = mode, oxygen, u
assert (n_atoms["12"], n_atoms["6"]) == (12, 6)
Q12, Q6 = amplitude["12"], amplitude["6"]
assert round(Q12, 2) == 0.82 and round(Q6, 2) == 0.58

# Rigid translation that puts the down columns back on their parent sites.
moved = u12 + np.array([0, 0, delta])
moved_norm = np.linalg.norm(moved)
moved_projection = float(np.sum(mode12 * moved))
assert abs(moved_projection - Q12) < 1e-10 and moved_norm > 1.2 * Q12

# Model energy: on-site quartic term plus coupling of neighbouring columns.
depth_fu = 0.08                               # chosen, eV per HfO2
coupling = depth_fu / (2 * delta**2)          # eV/angstrom^2
quartic = coupling / delta**2                 # eV/angstrom^4


def energy(cell, shift):
    """Energy per cell in eV, summed atom by atom with periodic neighbours."""
    sites, lookup, oxygen = build(cell)
    uz = displaced(cell, shift)[:, 2]
    total = 0.0
    for n in np.where(oxygen)[0]:
        total += quartic * uz[n]**4
        for step in ((2, 0, 0), (-2, 0, 0), (0, 2, 0), (0, -2, 0)):
            m = lookup[key(sites[n] + np.array(step), cell)]
            total += 0.5 * coupling * uz[n] * uz[m]
    return total


best = minimize_scalar(lambda s: energy(CELL6, s), bounds=(0.1, 0.5),
                       method="bounded", options={"xatol": 1e-7})
assert abs(best.x - delta) < 1e-4 and abs(best.fun + 2 * depth_fu) < 1e-7

coef = {}
shifts = np.linspace(0.05, 0.40, 8)
for name, cell in (("12", CELL12), ("6", CELL6)):
    Q = np.array([np.linalg.norm(displaced(cell, s)) for s in shifts])
    E = np.array([energy(cell, s) for s in shifts])
    basis = np.column_stack([-Q**2, Q**4])
    coef[name] = np.linalg.lstsq(basis, E, rcond=None)[0]
    assert np.allclose(basis @ coef[name], E, atol=1e-10)
assert abs(coef["6"][0] / coef["12"][0] - 1) < 1e-8
assert abs(coef["6"][1] / coef["12"][1] - 2) < 1e-8


def polynomial(name, Q):
    A, B = coef[name]
    return -A * Q**2 + B * Q**4


right6, wrong6 = polynomial("6", Q6), polynomial("6", Q12)
right12, wrong12 = polynomial("12", Q12), polynomial("12", Q6)
assert abs(wrong6) < 1e-8 and abs(wrong12 / right12 - 0.75) < 1e-8

# Rounding, strain, and harmonic thermal and zero-point motion along z.
# The mean shift is held at delta; its own change with temperature is left out.
rounding = 0.005
spread12 = rounding * np.sqrt(n_oxygen["12"])
spread6 = rounding * np.sqrt(n_oxygen["6"])
c_tet, a_parent = 5.2, 5.1                    # rough edges, angstrom
fraction = delta / c_tet
Q12_parent = np.linalg.norm(displaced(CELL12, fraction * a_parent))
Q6_parent = np.linalg.norm(displaced(CELL6, fraction * a_parent))

temperature, quantum_meV, mass_u = 300.0, 40.0, 15.999
quantum = quantum_meV * 1e-3 * const.e
x = quantum / (const.k * temperature)
zero_point = const.hbar**2 / (2 * mass_u * const.atomic_mass * quantum)
u2 = zero_point / np.tanh(x / 2) * 1e20       # angstrom^2
levels = np.arange(200)
weights = np.exp(-x * levels)
u2_sum = zero_point * 1e20 * np.sum(weights * (2*levels + 1)) / weights.sum()
assert abs(u2 / u2_sum - 1) < 1e-10
rms = np.sqrt(u2)
snapshot_norm = np.sqrt(n_oxygen["12"] * (delta**2 + u2))
rng = np.random.default_rng(7)
snaps = u12[oxygen12, 2] + rms * rng.standard_normal((40000, 8))
mean_projection = float(np.mean(snaps @ mode12[oxygen12, 2]))
sampled_norm = np.sqrt(np.mean(np.sum(snaps**2, axis=1)))
# Sampling error of both averages is below 0.0005 angstrom.
assert abs(mean_projection - Q12) < 0.003
assert abs(sampled_norm - snapshot_norm) < 0.003

print(f"Oxygen shift from parent site: {delta:.2f} angstrom")
print(f"Offset between neighbouring columns: {2*delta:.2f} angstrom")
for name in ("12", "6"):
    print(f"Cell of {n_atoms[name]} atoms: {n_oxygen[name]} oxygens, "
          f"{n_modes[name]} mode of this symmetry")
    print(f"  X2- amplitude by projection: {amplitude[name]:.4f} angstrom")
    print(f"  shift recovered from it: "
          f"{amplitude[name]/np.sqrt(n_oxygen[name]):.4f} angstrom")
print(f"Amplitude ratio 12-atom to 6-atom: {Q12/Q6:.4f}")
print(f"Main results in nm: {Q12/10:.4f} and {Q6/10:.4f} nm")
print(f"After rigid translation, raw norm: {moved_norm:.4f} angstrom")
print(f"After rigid translation, projection: {moved_projection:.4f} angstrom")
print(f"Chosen well depth: {depth_fu:.3f} eV per formula unit")
print(f"Column coupling: {coupling:.4f} eV/angstrom^2")
print(f"On-site quartic constant: {quartic:.4f} eV/angstrom^4")
for name in ("12", "6"):
    print(f"A, {name}-atom cell: {coef[name][0]:.4f} eV/angstrom^2")
    print(f"B, {name}-atom cell: {coef[name][1]:.4f} eV/angstrom^4")
print(f"6-atom energy, right amplitude: {right6:.4f} eV per cell")
print(f"6-atom energy, 12-atom amplitude: {abs(wrong6):.4f} eV per cell")
print(f"12-atom energy, right amplitude: {right12:.4f} eV per cell")
print(f"12-atom energy, 6-atom amplitude: {wrong12:.4f} eV per cell")
print(f"Rounding of shift: {rounding:.3f} angstrom")
print(f"  changes amplitudes by {spread12:.4f} (12) and "
      f"{spread6:.4f} (6) angstrom")
print(f"Rough tetragonal axis and parent edge: {c_tet:.1f}, "
      f"{a_parent:.1f} angstrom")
print(f"Fractional oxygen shift: {fraction:.4f} of the tetragonal axis")
print(f"Amplitudes using parent edge: {Q12_parent:.4f} (12), "
      f"{Q6_parent:.4f} (6) angstrom")
print(f"Relative change from that choice: {100*(Q12_parent/Q12-1):.1f} %")
print(f"Oscillator: {quantum_meV:.0f} meV, {temperature:.0f} K, "
      f"mass {mass_u:.3f} u")
print(f"Rms oxygen motion along z: {rms:.4f} angstrom")
print(f"Rms snapshot norm, 12-atom cell: {snapshot_norm:.4f} angstrom")
print(f"Mean snapshot projection (sampled): {mean_projection:.3f} angstrom")
print("OK")
```

It prints:

```
Oxygen shift from parent site: 0.29 angstrom
Offset between neighbouring columns: 0.58 angstrom
Cell of 12 atoms: 8 oxygens, 1 mode of this symmetry
  X2- amplitude by projection: 0.8202 angstrom
  shift recovered from it: 0.2900 angstrom
Cell of 6 atoms: 4 oxygens, 1 mode of this symmetry
  X2- amplitude by projection: 0.5800 angstrom
  shift recovered from it: 0.2900 angstrom
Amplitude ratio 12-atom to 6-atom: 1.4142
Main results in nm: 0.0820 and 0.0580 nm
After rigid translation, raw norm: 1.2969 angstrom
After rigid translation, projection: 0.8202 angstrom
Chosen well depth: 0.080 eV per formula unit
Column coupling: 0.4756 eV/angstrom^2
On-site quartic constant: 5.6555 eV/angstrom^4
A, 12-atom cell: 0.9512 eV/angstrom^2
B, 12-atom cell: 0.7069 eV/angstrom^4
A, 6-atom cell: 0.9512 eV/angstrom^2
B, 6-atom cell: 1.4139 eV/angstrom^4
6-atom energy, right amplitude: -0.1600 eV per cell
6-atom energy, 12-atom amplitude: 0.0000 eV per cell
12-atom energy, right amplitude: -0.3200 eV per cell
12-atom energy, 6-atom amplitude: -0.2400 eV per cell
Rounding of shift: 0.005 angstrom
  changes amplitudes by 0.0141 (12) and 0.0100 (6) angstrom
Rough tetragonal axis and parent edge: 5.2, 5.1 angstrom
Fractional oxygen shift: 0.0558 of the tetragonal axis
Amplitudes using parent edge: 0.8045 (12), 0.5688 (6) angstrom
Relative change from that choice: -1.9 %
Oscillator: 40 meV, 300 K, mass 15.999 u
Rms oxygen motion along z: 0.0709 angstrom
Rms snapshot norm, 12-atom cell: 0.8444 angstrom
Mean snapshot projection (sampled): 0.821 angstrom
OK
```
